# Can densification strain halt grain growth in a thin film?: a numerical check

```python
# RESULT UNDER TEST
# Square columnar grains (side L, initially L0, stress-free) in a film on a
# rigid substrate have energy per volume
#     W(L) = 2*gamma/L + M*a^2*(1/L0 - 1/L)^2 .
# Growth halts at finite L* = L0/(1 - L0/Lc) if and only if L0 < Lc,
# with Lc = M*a^2/gamma; the stress at the halt is gamma/a.
# M: biaxial modulus, gamma: boundary energy, a: excess boundary width.
# Working units: nm and GPa, so that 1 GPa nm = 1 J/m^2.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import minimize, minimize_scalar

# Illustrative inputs, loosely based on a copper film on silicon.
# The excess width a is set two to three times too large for copper, whose
# relaxed boundaries give about 0.03 to 0.04 nm. Lc scales as a^2, so the
# threshold and the halt of the 2 nm film are not predictions for copper.
# Boundary diffusion data for copper differ widely, so the creep times can
# be wrong by several orders of magnitude.
young, poisson = 130.0, 0.34          # GPa, dimensionless
gamma, a = 0.6, 0.10                  # J/m^2, nm
L0_small, L0_large = 2.0, 20.0        # nm
thickness = 50.0                      # nm
flow_stress = 1.0                     # GPa
c11, c12, c44 = 168.0, 121.0, 75.0    # GPa, cubic stiffnesses
mismatch_expansion, heating = 14e-6, 100.0   # 1/K, K
atomic_volume = 0.0118                # nm^3
deltaD0, activation = 5e-15, 1.08     # m^3/s, eV

M = young / (1 - poisson)
Lc = M * a**2 / gamma


def halt_size(L0):
    return L0 / (1 - L0 / Lc)


# ---- Biaxial modulus from the full elastic tensor with a free surface ----
def biaxial_from_tensor(k11, k12, k44, frame):
    d = np.eye(3)
    C = (k12 * np.einsum('ij,kl->ijkl', d, d)
         + k44 * (np.einsum('ik,jl->ijkl', d, d)
                  + np.einsum('il,jk->ijkl', d, d)))
    for n in range(3):
        C[n, n, n, n] += k11 - k12 - 2 * k44
    R = np.array(frame, float)
    R /= np.linalg.norm(R, axis=1)[:, None]
    C = np.einsum('ai,bj,ck,dl,ijkl->abcd', R, R, R, R, C)
    pairs = [(0, 0), (1, 1), (2, 2), (1, 2), (0, 2), (0, 1)]
    V = np.array([[C[p + q] for q in pairs] for p in pairs])
    free, fixed = [2, 3, 4], [0, 1, 5]
    strain = np.zeros(6)
    strain[:2] = 1.0
    strain[free] = -np.linalg.solve(V[np.ix_(free, free)],
                                    V[np.ix_(free, fixed)] @ strain[fixed])
    return 0.5 * strain @ V @ strain   # energy = M * strain^2


frame100 = [[1, 0, 0], [0, 1, 0], [0, 0, 1]]
frame111 = [[1, -1, 0], [1, 1, -2], [1, 1, 1]]
lame = young * poisson / ((1 + poisson) * (1 - 2 * poisson))
shear = young / (2 * (1 + poisson))
M_iso = biaxial_from_tensor(lame + 2 * shear, lame, shear, frame111)
M100 = biaxial_from_tensor(c11, c12, c44, frame100)
M111 = biaxial_from_tensor(c11, c12, c44, frame111)
bulk3 = c11 + 2 * c12
assert abs(M_iso / M - 1) < 1e-10
assert abs(M100 / (c11 + c12 - 2 * c12**2 / c11) - 1) < 1e-10
assert abs(M111 / (6 * c44 * bulk3 / (bulk3 + 4 * c44)) - 1) < 1e-10

# ---- Boundary area per volume by counting pixel edges, periodic film ----
pixels_per_grain, grains, pixel = 8, 6, 0.25
index = np.arange(pixels_per_grain * grains) // pixels_per_grain
labels = index[:, None] * grains + index[None, :]
edges = sum(np.count_nonzero(labels != np.roll(labels, 1, axis=k))
            for k in (0, 1))
counted = edges * pixel / (labels.size * pixel**2)
assert abs(counted * pixels_per_grain * pixel / 2 - 1) < 1e-12


# ---- Explicit film: crystal length conserved, boundaries removed ----
def elastic_film(span, relaxed, h=1.0):
    stretch = (span - relaxed) / relaxed
    return M * stretch**2 * relaxed**2 * h


def film_energy(L, L0, span=1.0e4):
    n0, n = span / L0, span / L
    relaxed = n0 * (L0 - a) + n * a
    return (2 * n * span * gamma + elastic_film(span, relaxed)) / span**2


def W(L, L0):
    return 2 * gamma / L + M * a**2 * (1 / L0 - 1 / L)**2


for size in (2.0, 3.0, 7.0, 50.0):
    assert abs(film_energy(size, L0_small) / W(size, L0_small) - 1) < 1e-9

L_halt = halt_size(L0_small)
span = 20000.0
counts = np.arange(1, int(span / L0_small) + 1)
best = counts[np.argmin(film_energy(span / counts, L0_small, span))]
assert abs(span / best / L_halt - 1) < 1e-3   # integer number of grains

# Stress from virtual work of stretching the substrate at the halt
relaxed = span / L0_small * (L0_small - a) + span / L_halt * a
step = 0.1
work = (elastic_film(span + step, relaxed)
        - elastic_film(span - step, relaxed)) / (2 * step)
stress_halt = work / (2 * span)
assert abs(stress_halt / (gamma / a) - 1) < 1e-6
released = film_energy(L0_small, L0_small) - film_energy(L_halt, L0_small)
assert abs(released / (gamma / Lc) - 1) < 1e-8


# ---- Gradient flow: halts below the threshold, runs away above it ----
def grow(L0):
    def rate(t, y):
        L, dL = y[0], 1e-4 * y[0]
        return [-(film_energy(L + dL, L0) - film_energy(L - dL, L0))
                / (2 * dL)]
    run = solve_ivp(rate, (0, 1e8), [L0], method='LSODA',
                    rtol=1e-7, atol=1e-8)
    assert run.success
    return run.y[0, -1]


L_flow = grow(L0_small)
L_runaway = grow(1.5 * Lc)
assert abs(L_flow / L_halt - 1) < 1e-4
assert L_runaway > 100.0

# Threshold by bisection: does the energy rise again at very large L?
low, high = 0.5, 20.0
for _ in range(50):
    middle = 0.5 * (low + high)
    if film_energy(1e5, middle) > film_energy(1e4, middle):
        low = middle
    else:
        high = middle
threshold = 0.5 * (low + high)
assert abs(threshold / Lc - 1) < 1e-3   # finite "very large" sizes

# Start-versus-single-crystal comparison gives another size, Lc/2
low, high = 0.5, 20.0
for _ in range(50):
    middle = 0.5 * (low + high)
    if film_energy(1e9, middle) > film_energy(middle, middle):
        low = middle
    else:
        high = middle
crossover = 0.5 * (low + high)
assert abs(crossover / (Lc / 2) - 1) < 1e-6


# ---- Rectangular grains: is the square state the minimum? ----
def rectangle_minimum(L0):
    def energy(q):
        u, v = a * (1 / L0 - q[0]), a * (1 / L0 - q[1])
        elastic = young / (2 * (1 - poisson**2)) * (
            u * u + v * v + 2 * poisson * u * v)
        return gamma * (q[0] + q[1]) + elastic
    return minimize(energy, [1 / L0, 0.3 / L0], method='L-BFGS-B',
                    bounds=[(0, 1 / L0)] * 2,
                    options={'ftol': 1e-15, 'gtol': 1e-9}).x


assert np.allclose(rectangle_minimum(L0_small), 1 / L_halt, rtol=1e-3)
assert np.all(rectangle_minimum(1.5 * Lc) < 1e-5)

# ---- Initial strain from heating on a low-expansion substrate ----
e0 = -mismatch_expansion * heating
found = minimize_scalar(
    lambda x: 2 * gamma * x + M * (e0 + a * (1 / L0_small - x))**2,
    bounds=(0, 1 / L0_small), method='bounded', options={'xatol': 1e-11}).x
L_heated = 1 / (1 / L0_small - 1 / Lc + e0 / a)
assert abs(found * L_heated - 1) < 1e-5
Lc_heated = 1 / (1 / Lc - e0 / a)


# ---- Elastic-plastic growth path, stored plus dissipated energy ----
def plastic_path(yield_stress, L0, steps=20000):
    x = np.linspace(1 / L0, 0, steps + 1)
    plastic = dissipated = 0.0
    total = np.empty(steps + 1)
    first_yield = None
    for k, xk in enumerate(x):
        elastic = a * (x[0] - xk) - plastic
        excess = elastic - yield_stress / M
        if excess > 0:
            if first_yield is None:
                first_yield = 1 / xk
            plastic += excess
            dissipated += 2 * yield_stress * excess
            elastic -= excess
        total[k] = 2 * gamma * xk + M * elastic**2 + dissipated
    return x[np.argmin(total)], first_yield, np.all(np.diff(total) < 0)


x_soft, L_yield, always_falls = plastic_path(flow_stress, L0_small)
assert x_soft == 0 and always_falls
L_yield_formula = 1 / (1 / L0_small - flow_stress / (M * a))
assert abs(L_yield / L_yield_formula - 1) < 1e-3
x_hard, _, _ = plastic_path(1.5 * gamma / a, L0_small)
assert abs(x_hard * L_halt - 1) < 1e-3

# ---- Other strain measure: relative to relaxed length, per film volume ----
x_other = minimize_scalar(
    lambda x: 2 * gamma * x + M * (a * (1 / L0_small - x)
                                   / (1 - a * (1 / L0_small - x)))**2,
    bounds=(0, 1 / L0_small), method='bounded', options={'xatol': 1e-11}).x

# ---- Creep: stress along a boundary fed from the free surface ----
# Scaled equation s'' = -1, s(0) = 0, s'(1) = 0; the mean must be 1/3.
n = 1000
dz = 1 / n
matrix = (np.diag(-2 * np.ones(n)) + np.diag(np.ones(n - 1), 1)
          + np.diag(np.ones(n - 1), -1))
matrix[-1, -2] = 2.0
profile = np.linalg.solve(matrix, -dz**2 * np.ones(n))
mean_stress = dz * (profile.sum() - 0.5 * profile[-1])
assert abs(mean_stress - 1 / 3) < 1e-5


def creep_time(T):
    kT = const.k * T
    deltaD = deltaD0 * np.exp(-activation * const.e / kT)
    return (kT * L_halt * 1e-9 * (thickness * 1e-9)**2
            / (3 * M * 1e9 * atomic_volume * 1e-27 * deltaD))


# ---- Printed numbers ----
stress_thick = M * a * (1 / L0_large - 1 / thickness)
stress_limit = M * a / L0_large
print("INPUTS (illustrative, excess width too large for copper)")
print(f"Young modulus {young:.0f} GPa, Poisson ratio {poisson:.2f}")
print(f"boundary energy {gamma:.2f} J/m^2, excess width {a:.2f} nm")
print(f"film thickness {thickness:.0f} nm")
print(f"flow stress {flow_stress:.1f} GPa")
print(f"c11, c12, c44 = {c11:.0f}, {c12:.0f}, {c44:.0f} GPa")
print(f"expansion mismatch {mismatch_expansion:.1e} 1/K")
print(f"heating {heating:.0f} K")
print(f"atomic volume {atomic_volume:.4f} nm^3")
print(f"boundary diffusion prefactor {deltaD0:.1e} m^3/s")
print(f"boundary diffusion activation {activation:.2f} eV")
print("THRESHOLD")
print(f"biaxial modulus M = {M:.1f} GPa")
print(f"threshold Lc = {Lc:.3f} nm")
print(f"threshold by bisection = {threshold:.3f} nm")
print(f"start/single-crystal crossover = {crossover:.3f} nm")
print(f"CASE L0 = {L0_small:.1f} nm")
print(f"halt size, formula = {L_halt:.3f} nm")
print(f"halt size, integer grain count = {span / best:.3f} nm")
print(f"halt size, gradient flow = {L_flow:.3f} nm")
print(f"strain at halt = {100 * a * (1/L0_small - 1/L_halt):.2f} %")
print(f"stress at halt = {stress_halt:.2f} GPa")
print(f"energy at start = {1e3 * W(L0_small, L0_small):.1f} MJ/m^3")
print(f"energy at halt = {1e3 * W(L_halt, L0_small):.1f} MJ/m^3")
print(f"energy, single crystal = {1e3 * W(np.inf, L0_small):.1f} MJ/m^3")
print(f"energy released to halt = {1e3 * released:.1f} MJ/m^3")
print(f"CASE L0 = {L0_large:.1f} nm (no halt)")
print(f"elastic stress at L = thickness: {stress_thick:.3f} GPa")
print(f"elastic stress as L -> infinity: {stress_limit:.3f} GPa")
print(f"gamma - stress*a in that limit: {gamma-stress_limit*a:.3f} J/m^2")
print(f"RUNAWAY TEST from L0 = {1.5 * Lc:.2f} nm")
print(f"size at end of gradient flow = {L_runaway:.0f} nm")
print("NEGLECTED EFFECTS (2 nm case unless stated)")
print(f"halt stress / flow stress = {stress_halt / flow_stress:.1f}")
print(f"grain size at first yield = {L_yield_formula:.3f} nm")
print(f"M for (100), (111) texture = {M100:.1f}, {M111:.1f} GPa")
print(f"Lc for (100) texture = {M100 * a**2 / gamma:.2f} nm")
print(f"Lc for (111) texture = {M111 * a**2 / gamma:.2f} nm")
print(f"Lc if excess width is {a/2:.2f} nm = {Lc / 4:.2f} nm")
print(f"thermal stress on heating = {M * e0:.3f} GPa")
print(f"Lc after heating = {Lc_heated:.3f} nm")
print(f"halt size after heating = {L_heated:.2f} nm")
print(f"halt size, other strain measure = {1 / x_other:.2f} nm")
print(f"creep relaxation time, 300 K = {creep_time(300.0):.1e} s")
print(f"creep relaxation time, 400 K = {creep_time(400.0):.1e} s")
print("ALL CHECKS PASSED")
```

Printed output:

```
INPUTS (illustrative, excess width too large for copper)
Young modulus 130 GPa, Poisson ratio 0.34
boundary energy 0.60 J/m^2, excess width 0.10 nm
film thickness 50 nm
flow stress 1.0 GPa
c11, c12, c44 = 168, 121, 75 GPa
expansion mismatch 1.4e-05 1/K
heating 100 K
atomic volume 0.0118 nm^3
boundary diffusion prefactor 5.0e-15 m^3/s
boundary diffusion activation 1.08 eV
THRESHOLD
biaxial modulus M = 197.0 GPa
threshold Lc = 3.283 nm
threshold by bisection = 3.282 nm
start/single-crystal crossover = 1.641 nm
CASE L0 = 2.0 nm
halt size, formula = 5.118 nm
halt size, integer grain count = 5.118 nm
halt size, gradient flow = 5.118 nm
strain at halt = 3.05 %
stress at halt = 6.00 GPa
energy at start = 600.0 MJ/m^3
energy at halt = 417.2 MJ/m^3
energy, single crystal = 492.4 MJ/m^3
energy released to halt = 182.8 MJ/m^3
CASE L0 = 20.0 nm (no halt)
elastic stress at L = thickness: 0.591 GPa
elastic stress as L -> infinity: 0.985 GPa
gamma - stress*a in that limit: 0.502 J/m^2
RUNAWAY TEST from L0 = 4.92 nm
size at end of gradient flow = 498 nm
NEGLECTED EFFECTS (2 nm case unless stated)
halt stress / flow stress = 6.0
grain size at first yield = 2.226 nm
M for (100), (111) texture = 114.7, 259.9 GPa
Lc for (100) texture = 1.91 nm
Lc for (111) texture = 4.33 nm
Lc if excess width is 0.05 nm = 0.82 nm
thermal stress on heating = -0.276 GPa
Lc after heating = 3.139 nm
halt size after heating = 5.51 nm
halt size, other strain measure = 4.54 nm
creep relaxation time, 300 K = 2.1e+06 s
creep relaxation time, 400 K = 8.2e+01 s
ALL CHECKS PASSED
```
